# Amorphous fraction when more than m ion impacts are required: a program that tests the result

```python
# Result under test: if a point becomes amorphous when MORE THAN m ion tracks
# cover it, the expected amorphous area fraction is
#     f_m(x) = 1 - exp(-x) * sum_{k=0}^{m} x**k / k!,   x = A * dose,
# A = (mean) track area, dose = ions per area, m = overlaps beyond first hit.
# Ions land independently and uniformly; damage does not heal between hits.
import math
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import gammaincinv
from scipy.stats import binom


def amorphous_fraction(m, x):
    return 1 - np.exp(-x) * sum(x**k / math.factorial(k) for k in range(m + 1))


track_area = 2.0e-14      # cm^2
dose = 1.0e14             # cm^-2
x0 = track_area * dose    # mean number of hits at a point
overlaps = (0, 1, 2)

print(f"track area A = {track_area:.1e} cm^2")
print(f"main dose = {dose:.1e} cm^-2, mean hits x = {x0:.3f}")
for k in range(3):
    term = math.exp(-x0) * x0**k / math.factorial(k)
    print(f"probability of exactly {k} hits = {term:.4f}")

# --- Geometric simulation: discs on a periodic square, lengths in nm ---
cm2_to_nm2 = 1.0e14
area_nm2 = track_area * cm2_to_nm2
side = 100.0
n_ions = round(dose / cm2_to_nm2 * side**2)
axis = np.arange(0.5, side, 1.0)
points = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
rng = np.random.default_rng(12345)


def cover_count(centres, area):
    tree = cKDTree(centres, boxsize=side)
    return tree.query_ball_point(points, math.sqrt(area / math.pi),
                                 return_length=True)


n_runs = 60
half = n_ions // 2
small_area, large_area = 0.5 * area_nm2, 1.5 * area_nm2
equal_runs, mixed_runs, pair_runs = [], [], []
for _ in range(n_runs):
    ions = rng.random((n_ions, 2)) * side
    equal = cover_count(ions, area_nm2)
    mixed = (cover_count(ions[:half], small_area)
             + cover_count(ions[half:], large_area))
    paired = 2 * cover_count(ions[:half], area_nm2)
    equal_runs.append([np.mean(equal > m) for m in overlaps])
    mixed_runs.append([np.mean(mixed > m) for m in overlaps])
    pair_runs.append(np.mean(paired > 1))

print(f"simulation: {n_runs} runs, {n_ions} ions each, side {side:.0f} nm")
print(f"mixed track areas = {small_area:.1f} and {large_area:.1f} nm^2")
# Tolerance: five standard errors plus the bound on the bias that comes from
# using a fixed, finite number of ions (largest single-ion hit probability).
for name, runs, biggest in (("equal", equal_runs, area_nm2),
                            ("mixed", mixed_runs, large_area)):
    runs = np.array(runs)
    mean = runs.mean(axis=0)
    error = runs.std(axis=0, ddof=1) / math.sqrt(n_runs)
    for m in overlaps:
        target = amorphous_fraction(m, x0)
        assert abs(mean[m] - target) < 5 * error[m] + biggest / side**2
        print(f"{name} tracks, m={m}: simulated f = {mean[m]:.4f}"
              f" +/- {error[m]:.4f}, formula {target:.4f}")
    if name == "equal":
        print(f"scatter of f in a single run, grid sampling included, m=1 = "
              f"{runs[:, 1].std(ddof=1):.4f}")

# Coincident pairs violate independence and must violate the formula.
pair_mean = np.mean(pair_runs)
pair_error = np.std(pair_runs, ddof=1) / math.sqrt(n_runs)
pair_formula = 1 - math.exp(-x0 / 2)
assert abs(pair_mean - pair_formula) < 5 * pair_error + area_nm2 / side**2
assert pair_mean - amorphous_fraction(1, x0) > 5 * pair_error
print(f"coincident pairs, m=1: simulated f = {pair_mean:.4f}"
      f" +/- {pair_error:.4f}, pair formula {pair_formula:.4f}")

# --- Exact binomial tail approaches the formula with error ~ 1/N ---
gaps = []
for n in (1000, 10000):
    gap = abs(binom.sf(1, n, x0 / n) - amorphous_fraction(1, x0))
    gaps.append(gap)
    print(f"binomial minus Poisson, m=1, N={n}: magnitude {gap:.2e}")
assert abs(gaps[0] / gaps[1] - 10) < 0.2

# --- Hit-count rate equations solved by matrix exponential ---
for m in range(5):
    rates = np.zeros((m + 2, m + 2))
    for k in range(m + 1):
        rates[k, k] = -1
        rates[k + 1, k] = 1
    for x in (0.2, 1.0, 2.0, 6.0):
        assert abs(expm(rates * x)[-1, 0] - amorphous_fraction(m, x)) < 1e-11

# --- Slope, low-dose series, steepest point, mean amorphizing dose ---
s = sp.symbols("s", positive=True)
grid = np.linspace(0, 10, 10001)
for m in range(5):
    f_sym = 1 - sp.exp(-s) * sum(s**k / sp.factorial(k) for k in range(m + 1))
    slope = s**m * sp.exp(-s) / sp.factorial(m)
    assert sp.simplify(sp.expand(sp.diff(f_sym, s) - slope)) == 0
    series = sp.expand(sp.series(f_sym, s, 0, m + 3).removeO())
    low = (s**(m + 1) / sp.factorial(m + 1)
           - s**(m + 2) / (sp.factorial(m) * (m + 2)))
    assert sp.expand(series - low) == 0
    integral = quad(lambda t: t**m * math.exp(-t), 0, x0)[0]
    assert abs(integral / math.factorial(m) - amorphous_fraction(m, x0)) < 1e-10
    if m >= 1:
        numeric_slope = np.gradient(amorphous_fraction(m, grid), grid)
        assert abs(grid[np.argmax(numeric_slope)] - m) < 0.003
    mean_x = quad(lambda t: 1 - amorphous_fraction(m, t), 0, 60)[0]
    assert abs(mean_x - (m + 1)) < 1e-6
    if m in overlaps:
        print(f"mean amorphizing dose, m={m} = "
              f"{mean_x / track_area:.3e} cm^-2")

# --- Healing of once-hit material, m = 1 ---
for rho in (0.1, 1.0):
    healing = np.array([[-1, rho, 0], [1, -1 - rho, 0], [0, 1, 0]])
    direct = expm(healing * x0)[2, 0]
    root = math.sqrt((2 + rho)**2 - 4)
    l1, l2 = (-(2 + rho) + root) / 2, (-(2 + rho) - root) / 2
    survive = (l1 * math.exp(l2 * x0) - l2 * math.exp(l1 * x0)) / (l1 - l2)
    assert abs(direct - (1 - survive)) < 1e-11
    assert direct < amorphous_fraction(1, x0)
    print(f"healing/impact rate ratio {rho:.1f}, m=1: f = {direct:.4f}")

# --- Worked example tables ---
for phi in (1e13, 5e13, 1e14, 2e14, 5e14):
    values = [amorphous_fraction(m, track_area * phi) for m in overlaps]
    print(f"dose {phi:.0e} cm^-2, x={track_area * phi:.1f}: f(m=0,1,2) = "
          + ", ".join(f"{v:.5f}" for v in values))
x_low = track_area * 1e13
print("leading low-dose term at 1e13 cm^-2, m=0,1,2 = " + ", ".join(
    f"{x_low**(m + 1) / math.factorial(m + 1):.5f}" for m in overlaps))
for m in overlaps:
    for level in (0.5, 0.99):
        x_level = brentq(lambda t: amorphous_fraction(m, t) - level, 0, 40,
                         xtol=1e-12)
        assert abs(x_level - gammaincinv(m + 1, level)) < 1e-9
        print(f"m={m}, f={level:.2f}: x = {x_level:.4f}, "
              f"dose = {x_level / track_area:.3e} cm^-2")

print("verified")
```

Running it gives:

```
track area A = 2.0e-14 cm^2
main dose = 1.0e+14 cm^-2, mean hits x = 2.000
probability of exactly 0 hits = 0.1353
probability of exactly 1 hits = 0.2707
probability of exactly 2 hits = 0.2707
simulation: 60 runs, 10000 ions each, side 100 nm
mixed track areas = 1.0 and 3.0 nm^2
equal tracks, m=0: simulated f = 0.8650 +/- 0.0004, formula 0.8647
equal tracks, m=1: simulated f = 0.5944 +/- 0.0004, formula 0.5940
equal tracks, m=2: simulated f = 0.3225 +/- 0.0004, formula 0.3233
scatter of f in a single run, grid sampling included, m=1 = 0.0032
mixed tracks, m=0: simulated f = 0.8647 +/- 0.0004, formula 0.8647
mixed tracks, m=1: simulated f = 0.5935 +/- 0.0004, formula 0.5940
mixed tracks, m=2: simulated f = 0.3235 +/- 0.0004, formula 0.3233
coincident pairs, m=1: simulated f = 0.6326 +/- 0.0005, pair formula 0.6321
binomial minus Poisson, m=1, N=1000: magnitude 2.71e-04
binomial minus Poisson, m=1, N=10000: magnitude 2.71e-05
mean amorphizing dose, m=0 = 5.000e+13 cm^-2
mean amorphizing dose, m=1 = 1.000e+14 cm^-2
mean amorphizing dose, m=2 = 1.500e+14 cm^-2
healing/impact rate ratio 0.1, m=1: f = 0.5765
healing/impact rate ratio 1.0, m=1: f = 0.4555
dose 1e+13 cm^-2, x=0.2: f(m=0,1,2) = 0.18127, 0.01752, 0.00115
dose 5e+13 cm^-2, x=1.0: f(m=0,1,2) = 0.63212, 0.26424, 0.08030
dose 1e+14 cm^-2, x=2.0: f(m=0,1,2) = 0.86466, 0.59399, 0.32332
dose 2e+14 cm^-2, x=4.0: f(m=0,1,2) = 0.98168, 0.90842, 0.76190
dose 5e+14 cm^-2, x=10.0: f(m=0,1,2) = 0.99995, 0.99950, 0.99723
leading low-dose term at 1e13 cm^-2, m=0,1,2 = 0.20000, 0.02000, 0.00133
m=0, f=0.50: x = 0.6931, dose = 3.466e+13 cm^-2
m=0, f=0.99: x = 4.6052, dose = 2.303e+14 cm^-2
m=1, f=0.50: x = 1.6783, dose = 8.392e+13 cm^-2
m=1, f=0.99: x = 6.6384, dose = 3.319e+14 cm^-2
m=2, f=0.50: x = 2.6741, dose = 1.337e+14 cm^-2
m=2, f=0.99: x = 8.4059, dose = 4.203e+14 cm^-2
verified
```
